# Magnetron Ionization Spokes Do Not Generally Move at the E-cross-B Speed: test program

```python
"""Do ionization spokes in a pulsed magnetron move at the electron E x B speed?
Result under test: for typical fields E/B is several times the observed spoke
speed V (about 10 km/s), and an ion-density pattern can travel at V although
the ions themselves hardly move sideways.
Symbols (SI inside the program): E field toward target, B magnetic field,
T_eV electron temperature in eV, depth = thickness of ionization zone,
curv_radius = radius of curvature of B, k = azimuthal wavenumber of spokes,
hall = electron gyrofrequency / collision frequency, M = argon ion mass.
Axes: z away from target, B along x, E x B along -y for the electron tests.
All plasma parameters are rough typical values for a laboratory magnetron.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

e, m = const.e, const.m_e
M = 39.948 * const.atomic_mass
E, B, V = 2000.0, 0.040, 1.0e4
T_eV, depth, density_length = 4.0, 0.010, 0.010
curv_radius, track_radius, spokes = 0.015, 0.025, 2
k = spokes / track_radius
omega = e * B / m
drift = E / B

# Electron orbit in the curl-free field of a line current, with radial E.
v_par = np.sqrt(e * T_eV / m)
v_perp = np.sqrt(2 * e * T_eV / m)


def orbit_drift(field):
    def rhs(t, s):
        x, y, z, vx, vy, vz = s
        r = (x * x + z * z) ** 0.5
        b = B * curv_radius / r
        bx, bz = b * z / r, -b * x / r
        ex, ez = -field * x / r, -field * z / r
        c = -e / m
        return [vx, vy, vz, c * (ex + vy * bz),
                c * (vz * bx - vx * bz), c * (ez - vy * bx)]
    t_end = 200 * 2 * np.pi / omega
    times = np.linspace(0, t_end, 4001)
    sol = solve_ivp(rhs, (0, t_end), [0, 0, curv_radius, v_par, 0, v_perp],
                    method="DOP853", t_eval=times, rtol=1e-8,
                    atol=[1e-10] * 3 + [1e-2] * 3)
    assert sol.success
    return -np.polyfit(times / t_end, sol.y[1], 1)[0] / t_end


curv_drift = 2 * T_eV / (B * curv_radius)
orbit_without = orbit_drift(0.0)
orbit_with = orbit_drift(E)
assert abs(orbit_without / curv_drift - 1) < 0.03  # finite gyroradius
assert abs(orbit_with / (drift + curv_drift) - 1) < 0.01

# Electron fluid velocity from a distribution of constants of motion.
v_th = np.sqrt(e * T_eV / m)
vy_grid = np.linspace(-9 * v_th, 9 * v_th, 6001)
kappa = 1 / density_length - E / T_eV


def kinetic_moments(z):
    center = z + vy_grid / omega
    weight = np.exp(-vy_grid**2 / (2 * v_th**2) + E * z / T_eV)
    weight *= np.exp(kappa * center) * (1 + 0.3 * np.sin(center / 1e-3))
    return weight.sum(), (weight * vy_grid).sum() / weight.sum()


step = 1e-6
n_mid, vy_mean = kinetic_moments(0.0)
log_slope = (kinetic_moments(step)[0] - kinetic_moments(-step)[0])
log_slope /= 2 * step * n_mid
assert abs(-vy_mean - (E - T_eV * log_slope) / B) < 1e-5 * drift
pressure_drift = T_eV / (B * density_length)
net_fluid = drift - pressure_drift

# Collisions: average the free-flight drift over random flight times.
hall = 2.0
flight_mean = quad(lambda x: np.exp(-x) * (1 - np.cos(hall * x)),
                   0, 45, limit=300)[0]
hall_factor = hall**2 / (1 + hall**2)
assert abs(flight_mean - hall_factor) < 1e-7
hall_match = np.sqrt(V / (drift - V))
match_mean = quad(lambda x: np.exp(-x) * (1 - np.cos(hall_match * x)),
                  0, 45, limit=300)[0]
assert abs(match_mean * drift / V - 1) < 1e-6

# Range of typical fields, and dependence on height.
E_range, B_range = np.array([1000., 5000.]), np.array([0.020, 0.060])
all_drifts = E_range[:, None] / B_range[None, :]
assert all_drifts.min() > V
weak_net = (E_range[0] - T_eV / density_length) / B_range[1]
z_ref, E_length, B_length = 0.005, 0.008, 0.015


def E_at(z):
    return E * np.exp(-(z - z_ref) / E_length)


def B_at(z):
    return B * np.exp(-(z - z_ref) / B_length)


z_match = brentq(lambda z: E_at(z) / B_at(z) - V, 0, 0.1)
z_formula = z_ref + np.log(drift / V) / (1 / E_length - 1 / B_length)
assert abs(z_match - z_formula) < 1e-8
assert z_match > depth

# One argon ion falling to the target in crossed fields.
ion_omega, ion_acc = e * B / M, e * E / M
fall_time = np.sqrt(2 * depth / ion_acc)
ion_side = ion_omega * depth


def ion_rhs(t, s):
    return [s[1], -ion_acc + ion_omega * s[2], -ion_omega * s[1]]


def hits_target(t, s):
    return s[0]


hits_target.terminal = True
hits_target.direction = -1
ion = solve_ivp(ion_rhs, (0, 3 * fall_time), [depth, 0, 0],
                events=hits_target, rtol=1e-9, atol=1e-9,
                max_step=fall_time / 50)
assert abs(ion.y_events[0][0][2] / ion_side - 1) < 1e-4
assert abs(ion.t_events[0][0] / fall_time - 1) < 0.01

# Ion column density below a travelling ionization source.


def contrast_formula(speed):
    iq = 1j * k * speed * fall_time
    value = 1 / iq + 2 * np.exp(-iq) / iq**2
    value -= 2 * (1 - np.exp(-iq)) / iq**3
    return abs(1.5 * value)


ages = (np.arange(1200) + 0.5) / 1200 * 1.02 * fall_time
births = (np.arange(1200) + 0.5) / 1200 * depth
fallen = ion_acc / ion_omega**2 * (1 - np.cos(ion_omega * ages))
alive = (births[None, :] > fallen[:, None]).mean(axis=1)
shift = ion_acc / ion_omega * (ages - np.sin(ion_omega * ages) / ion_omega)
side_speed = ion_acc / ion_omega * (1 - np.cos(ion_omega * ages))
y_birth = np.arange(16) / 16 * 2 * np.pi / k


def ion_sum(speed, time):
    phase = k * (y_birth[None, :] - speed * (time - ages[:, None]))
    weight = alive[:, None] * (1 + np.cos(phase))
    y_now = y_birth[None, :] + shift[:, None]
    wave = 2 * (weight * np.exp(-1j * k * y_now)).sum() / weight.sum()
    mean_speed = (weight * side_speed[:, None]).sum() / weight.sum()
    return wave, mean_speed


sums = {}
for speed in (V, drift):
    first, mean_side = ion_sum(speed, 0.0)
    later, _ = ion_sum(speed, 1e-7)
    pattern_speed = -np.angle(later / first) / (k * 1e-7)
    assert abs(pattern_speed / speed - 1) < 1e-3
    # The formula leaves out the small sideways ion motion.
    assert abs(abs(first) - contrast_formula(speed)) < 0.02
    sums[speed] = (abs(first), pattern_speed, mean_side)
assert sums[V][2] < 0.1 * V
assert sums[drift][0] < 0.5 * sums[V][0]

# Sizes of neglected effects.
plasma_density = 1e19
self_field = const.mu_0 * e * plasma_density * drift * depth
pressure_mTorr, gas_T, exchange_area = 4.0, 300.0, 5e-19
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
exchange_path = 1 / (gas_density * exchange_area)
side_volts = 10.0
pushed_ion = np.sqrt(2 * e * side_volts / M)
gyroradius = v_th / omega
lap = 2 * np.pi * track_radius


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input electric field", E / 100, "V/cm")
show("Input magnetic field", B * 1e3, "mT")
show("Input observed spoke speed (rough)", V / 1e3, "km/s")
show("Input electron temperature", T_eV, "eV")
show("Input ionization-zone depth", depth * 1e3, "mm")
show("Input density length", density_length * 1e3, "mm")
show("Input field curvature radius", curv_radius * 1e3, "mm")
show("Input racetrack radius", track_radius * 1e3, "mm")
show("Input number of spokes", spokes)
show("Potential drop over zone", E * depth, "V")
show("E x B speed", drift / 1e3, "km/s")
show("E x B speed / spoke speed", drift / V)
show("Field giving drift = spoke speed", V * B / 100, "V/cm")
show("Electron lap time at E x B speed", lap / drift * 1e6, "us", 3)
show("Spoke lap time", lap / V * 1e6, "us", 3)
show("Spoke frequency at a fixed probe", spokes * V / lap / 1e3, "kHz", 3)
show("Lowest E/B in 10-50 V/cm, 20-60 mT", all_drifts.min() / 1e3, "km/s", 3)
show("Highest E/B in that range", all_drifts.max() / 1e3, "km/s", 3)
show("Opposing pressure drift", pressure_drift / 1e3, "km/s", 3)
show("Net electron fluid speed", net_fluid / 1e3, "km/s", 3)
show("Net speed at weakest corner", weak_net / 1e3, "km/s", 3)
show("Curved-field drift, formula", curv_drift / 1e3, "km/s")
show("Curved-field drift, orbit", orbit_without / 1e3, "km/s")
show("E x B + curved-field drift, formula", (drift + curv_drift) / 1e3, "km/s")
show("E x B + curved-field drift, orbit", orbit_with / 1e3, "km/s")
show("Drift factor at Hall parameter 2", hall_factor, "", 3)
show("Hall parameter giving spoke speed", hall_match, "", 3)
show("Profile: reference height", z_ref * 1e3, "mm")
show("Profile: decay length of E", E_length * 1e3, "mm")
show("Profile: decay length of B", B_length * 1e3, "mm")
show("Profile: E/B at zero height", E_at(0) / B_at(0) / 1e3, "km/s", 3)
show("Profile: E/B at zone top", E_at(depth) / B_at(depth) / 1e3, "km/s", 3)
show("Profile: height where E/B = spoke speed", z_match * 1e3, "mm", 3)
show("Profile: E at that height", E_at(z_match) / 100, "V/cm", 3)
show("Profile: B at that height", B_at(z_match) * 1e3, "mT", 3)
show("Argon ion fall time", fall_time * 1e6, "us", 3)
show("Argon ion sideways speed at target", ion_side / 1e3, "km/s", 3)
show("Argon ion energy at E x B speed", M * drift**2 / (2 * e), "eV", 3)
show("Argon ion energy at spoke speed", M * V**2 / (2 * e), "eV", 3)
show("q for source at spoke speed", k * V * fall_time, "", 3)
show("q for source at E x B speed", k * drift * fall_time, "", 3)
show("Ion contrast at spoke speed, formula", contrast_formula(V), "", 3)
show("Ion contrast at spoke speed, ion sum", sums[V][0], "", 3)
show("Ion contrast at E x B speed, formula", contrast_formula(drift), "", 3)
show("Ion contrast at E x B speed, ion sum", sums[drift][0], "", 3)
show("Pattern speed in slow ion sum", sums[V][1] / 1e3, "km/s", 3)
show("Mean sideways ion speed in that sum", sums[V][2] / 1e3, "km/s", 2)
show("Neglected: electron gyroradius", gyroradius * 1e3, "mm", 2)
show("Neglected: plasma density assumed", plasma_density / 1e6, "cm^-3", 2)
show("Neglected: field of drift current", self_field * 1e3, "mT", 2)
show("Neglected: gas pressure assumed", pressure_mTorr, "mTorr", 2)
show("Neglected: gas temperature assumed", gas_T, "K", 3)
show("Neglected: exchange area assumed", exchange_area * 1e4, "cm^2", 2)
show("Neglected: charge-exchange path", exchange_path * 1e3, "mm", 2)
show("Neglected: azimuthal drop assumed", side_volts, "V", 2)
show("Neglected: ion speed from that drop", pushed_ion / 1e3, "km/s", 2)
show("Ion contrast at E x B speed, pushed ions",
     contrast_formula(drift - pushed_ion), "", 2)
print("all assertions hold")
```

Output:

```
Input electric field: 20 V/cm
Input magnetic field: 40 mT
Input observed spoke speed (rough): 10 km/s
Input electron temperature: 4 eV
Input ionization-zone depth: 10 mm
Input density length: 10 mm
Input field curvature radius: 15 mm
Input racetrack radius: 25 mm
Input number of spokes: 2
Potential drop over zone: 20 V
E x B speed: 50 km/s
E x B speed / spoke speed: 5
Field giving drift = spoke speed: 4 V/cm
Electron lap time at E x B speed: 3.14 us
Spoke lap time: 15.7 us
Spoke frequency at a fixed probe: 127 kHz
Lowest E/B in 10-50 V/cm, 20-60 mT: 16.7 km/s
Highest E/B in that range: 250 km/s
Opposing pressure drift: 10 km/s
Net electron fluid speed: 40 km/s
Net speed at weakest corner: 10 km/s
Curved-field drift, formula: 13.33 km/s
Curved-field drift, orbit: 13.33 km/s
E x B + curved-field drift, formula: 63.33 km/s
E x B + curved-field drift, orbit: 63.38 km/s
Drift factor at Hall parameter 2: 0.8
Hall parameter giving spoke speed: 0.5
Profile: reference height: 5 mm
Profile: decay length of E: 8 mm
Profile: decay length of B: 15 mm
Profile: E/B at zero height: 66.9 km/s
Profile: E/B at zone top: 37.4 km/s
Profile: height where E/B = spoke speed: 32.6 mm
Profile: E at that height: 0.636 V/cm
Profile: B at that height: 6.36 mT
Argon ion fall time: 2.03 us
Argon ion sideways speed at target: 0.966 km/s
Argon ion energy at E x B speed: 518 eV
Argon ion energy at spoke speed: 20.7 eV
q for source at spoke speed: 1.63
q for source at E x B speed: 8.14
Ion contrast at spoke speed, formula: 0.924
Ion contrast at spoke speed, ion sum: 0.926
Ion contrast at E x B speed, formula: 0.149
Ion contrast at E x B speed, ion sum: 0.147
Pattern speed in slow ion sum: 10 km/s
Mean sideways ion speed in that sum: 0.19 km/s
Neglected: electron gyroradius: 0.12 mm
Neglected: plasma density assumed: 1e+13 cm^-3
Neglected: field of drift current: 1 mT
Neglected: gas pressure assumed: 4 mTorr
Neglected: gas temperature assumed: 300 K
Neglected: exchange area assumed: 5e-15 cm^2
Neglected: charge-exchange path: 16 mm
Neglected: azimuthal drop assumed: 10 V
Neglected: ion speed from that drop: 7 km/s
Ion contrast at E x B speed, pushed ions: 0.18
all assertions hold
```
